# Novaco–McTague rotation of an incommensurate monolayer in linear elastic response: a numerical check

```python
# Result under test: a hexagonal monolayer on a weak, rigid, incommensurate
# hexagonal potential relaxes with energy per cell
#     E = -3 V^2 f / (A C11),  f = 1/Q + eta r^2 sin(t)^2 / Q^2,
#     Q = 1 + r^2 - 2 r cos(t),
# and prefers the twist t given by
#     sin(t/2)^2 = (1-r)^2 (eta r - 1) / (2 r (2 + eta (1 + r^2)))
# if eta r > 1, and t = 0 otherwise.
# V: modulus of each first-star Fourier coefficient; A: layer cell area;
# r: substrate / layer lattice constant; lam, mu: 2D Lame constants;
# C11 = lam + 2 mu; kappa = C11 / mu; eta = kappa - 1.
# Units inside the program: eV and nm.
from functools import lru_cache
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import splu


def rotation(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


def closed_twist(r, kappa):
    eta = kappa - 1
    if eta * r <= 1:
        return 0.0
    s2 = (1-r)**2 * (eta*r - 1) / (2*r*(2 + eta*(1 + r*r)))
    return 2 * np.arcsin(np.sqrt(s2))


def closed_f(r, t, kappa):
    Q = 1 + r*r - 2*r*np.cos(t)
    return 1/Q + (kappa - 1) * r*r * np.sin(t)**2 / Q**2


def best_twist(response):
    """Global maximum of a response over 0..30 degrees, then refined."""
    grid = np.concatenate([[0.0], np.geomspace(1e-4, np.pi/6, 400)])
    i = int(np.argmax([response(t) for t in grid]))
    lo, hi = grid[max(i-1, 0)], grid[min(i+1, len(grid)-1)]
    res = minimize_scalar(lambda t: -response(t), bounds=(lo, hi),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, -res.fun


# ---- lattice model: strain energy of the triangles between atoms ----
@lru_cache(None)
def geometry(a):
    cell = a * np.array([[1, 0], [0.5, np.sqrt(3)/2]])
    recip = 2*np.pi * np.linalg.inv(cell).T
    triangles = []
    for c in ([(0, 0), (1, 0), (0, 1)], [(1, 0), (1, 1), (0, 1)]):
        corners = np.array(c)
        pts = corners @ cell
        grad = np.linalg.inv(np.column_stack([np.ones(3), pts]))[1:]
        B = np.zeros((3, 6))
        for j in range(3):
            gx, gy = grad[:, j]
            B[:, 2*j:2*j+2] = [[gx, 0], [0, gy], [gy, gx]]
        triangles.append((corners, pts, B))
    return cell, recip, triangles, abs(np.linalg.det(cell))


def hooke(lam, mu):
    return np.array([[lam+2*mu, lam, 0], [lam, lam+2*mu, 0], [0, 0, mu]])


def lattice_D(k, a, lam, mu):
    """Force-constant matrix of the lattice at wave vector k."""
    area = geometry(a)[3]
    D = np.zeros((2, 2), complex)
    C = hooke(lam, mu)
    for _, pts, B in geometry(a)[2]:
        ph = np.exp(1j * (pts @ k))
        M = ph[0]*B[:, :2] + ph[1]*B[:, 2:4] + ph[2]*B[:, 4:]
        D += area/2 * (M.conj().T @ C @ M)
    return D


def response_at(G, a, lam, mu):
    return float((G @ np.linalg.solve(lattice_D(G, a, lam, mu), G)).real)


def lattice_response(r, a, lam, mu):
    tau = geometry(a)[1][0]
    return lambda t: response_at(rotation(t) @ tau / r, a, lam, mu)


def relax(N, shift, V, a, lam, mu):
    """Full nonlinear relaxation of N x N atoms in the cosine potential."""
    cell, recip, triangles, area = geometry(a)
    G0 = recip[0] - (np.array(shift) @ recip) / N
    star = np.array([rotation(k*np.pi/3) @ G0 for k in range(3)])
    m, n = [x.ravel() for x in np.meshgrid(range(N), range(N), indexing="ij")]
    R = np.column_stack([m, n]) @ cell
    rows, cols, data = [], [], []
    for corners, _, B in triangles:
        Ke = area/2 * B.T @ hooke(lam, mu) @ B
        node = np.array([((m+c[0]) % N)*N + (n+c[1]) % N for c in corners]).T
        dof = np.stack([2*node, 2*node+1], axis=2).reshape(len(m), 6)
        rows.append(np.repeat(dof, 6, axis=1).ravel())
        cols.append(np.tile(dof, (1, 6)).ravel())
        data.append(np.tile(Ke.ravel(), len(m)))
    K = sparse.coo_matrix((np.concatenate(data),
                           (np.concatenate(rows), np.concatenate(cols))),
                          shape=(2*N*N, 2*N*N)).tocsc()
    lu = splu(K[2:, 2:].tocsc())      # one atom held, mean removed afterwards
    u = np.zeros_like(R)
    for _ in range(60):
        force = 2*V*np.sin((R+u) @ star.T) @ star
        force -= force.mean(axis=0)
        new = np.concatenate([[0, 0], lu.solve(force.ravel()[2:])])
        new = new.reshape(-1, 2)
        new -= new.mean(axis=0)
        step = np.abs(new-u).max()
        u = new
    size = np.linalg.norm(u, axis=1).max()
    assert step < 1e-8*size
    x = u.ravel()
    energy = 0.5*x @ (K @ x) + 2*V*np.cos((R+u) @ star.T).sum()
    return energy/(N*N), size, G0


# ---- example parameters (rough; MoS2 on hexagonal ZnO regime) ----
e = constants.e
Nm = 1/e/1e18                       # N/m in eV/nm^2
GPa = 1e9/e/1e27                    # GPa in eV/nm^3
kB = constants.k/e
a, a_s, Y_Nm, nu, V, T = 0.316, 0.325, 120.0, 0.25, 0.003, 1000.0
C11 = Y_Nm*Nm/(1-nu**2)
mu = Y_Nm*Nm/(2*(1+nu))
lam = C11 - 2*mu
kappa, r = C11/mu, a_s/a
A = geometry(a)[3]
G = 4*np.pi/(np.sqrt(3)*a_s)

# ---- test: energy formula against real-space relaxation, tiny V ----
cases = {"aligned": (36, (1, 0)), "twisted": (54, (2, 1))}
energy_error = 0
for N, shift in cases.values():
    Vt = 3e-5
    E, _, G0 = relax(N, shift, Vt, a, lam, mu)
    tau = geometry(a)[1][0]
    rr = np.linalg.norm(tau)/np.linalg.norm(G0)
    tt = np.arccos(min(1, tau @ G0/np.linalg.norm(tau)/np.linalg.norm(G0)))
    formula = -3*Vt**2/(A*C11)*closed_f(rr, tt, kappa)
    energy_error = max(energy_error, abs(E/formula-1))
assert energy_error < 0.01          # lattice dispersion, (q a)^2/12 < 0.5 %

# ---- test: angle from the lattice scan, small misfit ----
angle_error = 0
for rr in (0.99, 1.01):
    for kk in (2.4, 8/3, 10.0):
        t, _ = best_twist(lattice_response(rr, 1.0, kk-2, 1.0))
        angle_error = max(angle_error, abs(t/closed_twist(rr, kk)-1))
assert angle_error < 0.01           # lattice dispersion

# ---- test: threshold, from the lattice scan on both sides ----
threshold = []
for product in (0.85, 1.15):
    kk = 1 + product/r
    threshold.append(best_twist(lattice_response(r, 1.0, kk-2, 1.0))[0])
assert threshold[0] < 1e-4 and threshold[1] > 3e-3


# ---- test: exact angle at large misfit, from the elastic tensor ----
def tensor_response(rr, kk):
    def value(t):
        g = np.array([1.0, 0.0])
        q = g - rr*np.array([np.cos(t), np.sin(t)])
        D = (kk-1)*np.outer(q, q) + (q @ q)*np.eye(2)
        return g @ np.linalg.solve(D, g)
    return value


for rr, kk in ((0.8, 3.0), (1.3, 10.0), (1.1, 2.5)):
    t, _ = best_twist(tensor_response(rr, kk))
    assert abs(t - closed_twist(rr, kk)) < 1e-5
t_soft, _ = best_twist(tensor_response(1.05, 1e6))
assert abs(t_soft - np.arccos(2*1.05/(1+1.05**2))) < 1e-5

# ---- test: small-misfit laws for angle and energy ratio ----
small = lattice_response(1.002, 1.0, kappa-2, 1.0)
t_small, top = best_twist(small)
slope, ratio_small = t_small/0.002, top/small(0.0)
assert abs(slope/np.sqrt(nu)-1) < 0.005
assert abs(ratio_small*(1-nu**2)-1) < 0.003

# ---- example: main results ----
theta = closed_twist(r, kappa)
scale = 3*V**2/(A*C11)
E0, E1 = -scale*closed_f(r, 0, kappa), -scale*closed_f(r, theta, kappa)
gain = E0 - E1


def split(t):
    """|q| and the squared parts of G along and across q."""
    g = np.array([G, 0.0])
    q = g - r*G*np.array([np.cos(t), np.sin(t)])
    L = (g @ q)**2/(q @ q)
    return np.linalg.norm(q), L, G*G-L


q0, q1 = split(0)[0], split(theta)[0]
_, L1, T1 = split(theta)
shear_share = (T1/mu)/(L1/C11 + T1/mu)
moire_turn = np.arctan2(np.sqrt(T1), np.sqrt(L1))
cells = kB*T/gain
diameter = np.sqrt(4*cells*A/np.pi)

# ---- neglected: yielding substrate (isotropic half-space, rough) ----
mu_s, nu_s = 45*GPa, 0.35


def half_space(nu_):
    """Surface compliances (along q, across q) for q = mu = 1 by
    minimising the elastic energy over depth profiles."""
    n, depth = 400, 15.0
    h, lam_ = depth/n, 2*nu_/(1-2*nu_)
    i = np.arange(n)
    U, W = np.zeros((n, n+1)), np.zeros((n, n+1))
    U[i, i] = U[i, i+1] = 0.5       # mean value in an element
    W[i, i], W[i, i+1] = -1/h, 1/h  # depth derivative
    Z = np.zeros_like(U)
    exx, ezz, gam = np.hstack([U, Z]), np.hstack([Z, W]), np.hstack([W, -U])
    K = h*((lam_+2)*(exx.T @ exx + ezz.T @ ezz)
           + lam_*(exx.T @ ezz + ezz.T @ exx) + gam.T @ gam)
    keep = np.r_[0:n, n+1:2*n+1]    # bottom node fixed
    load = np.zeros(2*n)
    load[0] = 1
    along = np.linalg.solve(K[np.ix_(keep, keep)], load)[0]
    across = np.linalg.solve((h*(W.T @ W + U.T @ U))[:n, :n], load[:n])[0]
    return along, across


along, across = half_space(nu_s)
assert abs(along/(1-nu_s)-1) < 2e-3 and abs(across-1) < 2e-3


def yielding(t):
    q, L, S = split(t)
    return (L*(1/(C11*q*q) + (1-nu_s)/(mu_s*q))
            + S*(1/(mu*q*q) + 1/(mu_s*q)))/A


theta_sub, top_sub = best_twist(yielding)
E1_sub, E0_sub = -3*V**2*top_sub, -3*V**2*yielding(0.0)

# ---- neglected: nonlinear relaxation, both signs of V ----
nonlinear = {}
for sign in (1, -1):
    fac = {}
    for name, (N, shift) in cases.items():
        E, size, G0 = relax(N, shift, sign*V, a, lam, mu)
        fac[name] = E/(-3*V**2*response_at(G0, a, lam, mu))
        fac[name+" u"] = size
    fac["ratio"] = fac["twisted"]*E1/(fac["aligned"]*E0)
    assert fac["ratio"] > 1         # the twist survives
    nonlinear[sign] = fac

# ---- neglected: lattice dispersion, height, heat ----
theta_lat, _ = best_twist(lattice_response(r, a, lam, mu))
assert abs(theta_lat/theta-1) < 0.05
k_bind, bend = 9e19/e/1e36, 10.0    # eV/nm^4 and eV, rough
Ez = [-3*(G*V)**2/(A*(k_bind + bend*q**4)) for q in (q0, q1)]
d_alpha = 3e-6                      # difference of expansion, rough, 1/K
r_hot = r*(1 + d_alpha*(T-300))
theta_hot = closed_twist(r_hot, kappa)
Nf, trace = 60, 0.0
for i in range(Nf):
    for j in range(Nf):
        if i or j:
            k = (np.array([i, j]) @ geometry(a)[1])/Nf
            trace += np.trace(np.linalg.inv(lattice_D(k, a, lam, mu))).real
u2 = kB*T*trace/2/Nf**2
smear = np.exp(-G*G*u2/2)

deg = np.degrees
print(f"layer, substrate lattice constant: {a:.3f}, {a_s:.3f} nm")
print(f"ratio r = {r:.5f}; misfit r-1 = {100*(r-1):.3f} %")
print(f"2D Young modulus {Y_Nm:.0f} N/m; 2D Poisson ratio {nu:.2f}")
print(f"C11, lam, mu: {C11/Nm:.1f}, {lam/Nm:.1f}, {mu/Nm:.1f} N/m")
print(f"kappa = {kappa:.4f}; threshold 1+1/r = {1+1/r:.4f}")
print(f"V = {1e3*V:.1f} meV; cell area A = {A:.5f} nm^2; |G| = {G:.3f} 1/nm")
print(f"preferred twist: {deg(theta):.4f} deg = {theta:.6f} rad")
print(f"small-misfit estimate of twist: {deg((r-1)*np.sqrt(nu)):.4f} deg")
print(f"|q| aligned, twisted: {q0:.4f}, {q1:.4f} 1/nm")
per = 4*np.pi/np.sqrt(3)
print(f"moire period aligned, twisted: {per/q0:.2f}, {per/q1:.2f} nm")
print(f"angle between q and G at preferred twist: {deg(moire_turn):.2f} deg")
print(f"energy per cell aligned, twisted: {1e3*E0:.4f}, {1e3*E1:.4f} meV")
print(f"gain by twist: {1e3*gain:.4f} meV per cell; ratio {E1/E0:.4f}")
print(f"shear share of relaxation energy at twist: {100*shear_share:.1f} %")
print(f"kT at {T:.0f} K: {1e3*kB*T:.2f} meV")
print(f"cells for gain = kT, edge energy ignored: {cells:.0f}; disc diameter {diameter:.1f} nm")
print("TESTS")
print(f"relaxed lattice vs energy formula, largest error: {energy_error:.2e}")
print(f"lattice scan vs angle formula, largest error: {angle_error:.2e}")
print(f"lattice twist at eta*r = 0.85, 1.15: {deg(threshold[0]):.4f}, "
      f"{deg(threshold[1]):.4f} deg")
print(f"misfit 0.2 %: twist/misfit {slope:.4f}, sqrt(nu) {np.sqrt(nu):.4f}")
print(f"misfit 0.2 %: energy ratio {ratio_small:.4f}, "
      f"1/(1-nu^2) {1/(1-nu**2):.4f}")
print(f"shear stiffness to zero, r = 1.05: twist {deg(t_soft):.4f} deg")
print(f"half-space compliance*mu*q along, across q: {along:.4f}, {across:.4f}")
print("NEGLECTED EFFECTS")
print(f"substrate shear modulus {mu_s/GPa:.0f} GPa, Poisson ratio {nu_s:.2f}")
print(f"yielding substrate: twist {deg(theta_sub):.4f} deg")
print(f"yielding substrate: energy aligned, twisted {1e3*E0_sub:.4f}, "
      f"{1e3*E1_sub:.4f} meV")
for sign, fac in nonlinear.items():
    print(f"V = {1e3*sign*V:+.1f} meV: nonlinear/linear energy aligned "
          f"{fac['aligned']:.4f}, twisted {fac['twisted']:.4f}")
    print(f"   twisted/aligned energy ratio corrected: {fac['ratio']:.4f}")
    print(f"   largest displacement aligned, twisted: "
          f"{1e3*fac['aligned u']:.2f}, {1e3*fac['twisted u']:.2f} pm")
    print(f"   |G| times that: {G*fac['aligned u']:.3f}, "
          f"{G*fac['twisted u']:.3f}")
print(f"lattice dispersion (model lattice): twist {deg(theta_lat):.4f} deg")
print(f"binding stiffness {k_bind:.0f} eV/nm^4; bending rigidity {bend:.0f} eV")
print(f"height relaxation energy aligned: {1e3*Ez[0]:.4f} meV")
print(f"its change on twisting: {1e3*(Ez[1]-Ez[0]):.5f} meV")
print(f"expansion difference {d_alpha:.0e} 1/K, 300 K to {T:.0f} K: "
      f"misfit {100*(r_hot-1):.3f} %, twist {deg(theta_hot):.4f} deg")
print(f"thermal rms displacement per axis, {Nf} x {Nf} cells: "
      f"{1e3*np.sqrt(u2):.2f} pm")
print(f"estimated thermal factor, layer vibrations only, on V: {smear:.4f}; on energies: {smear**2:.4f}")
print("tests ok")
```

It prints:

```
layer, substrate lattice constant: 0.316, 0.325 nm
ratio r = 1.02848; misfit r-1 = 2.848 %
2D Young modulus 120 N/m; 2D Poisson ratio 0.25
C11, lam, mu: 128.0, 32.0, 48.0 N/m
kappa = 2.6667; threshold 1+1/r = 1.9723
V = 3.0 meV; cell area A = 0.08648 nm^2; |G| = 22.324 1/nm
preferred twist: 0.8253 deg = 0.014404 rad
small-misfit estimate of twist: 0.8159 deg
|q| aligned, twisted: 0.6358, 0.7145 1/nm
moire period aligned, twisted: 11.41, 10.15 nm
angle between q and G at preferred twist: 27.57 deg
energy per cell aligned, twisted: -0.4818, -0.5176 meV
gain by twist: 0.0358 meV per cell; ratio 1.0744
shear share of relaxation energy at twist: 42.1 %
kT at 1000 K: 86.17 meV
cells for gain = kT, edge energy ignored: 2405; disc diameter 16.3 nm
TESTS
relaxed lattice vs energy formula, largest error: 2.76e-03
lattice scan vs angle formula, largest error: 1.16e-03
lattice twist at eta*r = 0.85, 1.15: 0.0000, 0.4274 deg
misfit 0.2 %: twist/misfit 0.5004, sqrt(nu) 0.5000
misfit 0.2 %: energy ratio 1.0672, 1/(1-nu^2) 1.0667
shear stiffness to zero, r = 1.05: twist 2.7944 deg
half-space compliance*mu*q along, across q: 0.6500, 1.0000
NEGLECTED EFFECTS
substrate shear modulus 45 GPa, Poisson ratio 0.35
yielding substrate: twist 0.7386 deg
yielding substrate: energy aligned, twisted -1.0481, -1.0810 meV
V = +3.0 meV: nonlinear/linear energy aligned 0.9702, twisted 0.9892
   twisted/aligned energy ratio corrected: 1.0955
   largest displacement aligned, twisted: 8.19, 10.40 pm
   |G| times that: 0.183, 0.232
V = -3.0 meV: nonlinear/linear energy aligned 1.0228, twisted 1.0023
   twisted/aligned energy ratio corrected: 1.0529
   largest displacement aligned, twisted: 8.51, 9.84 pm
   |G| times that: 0.190, 0.220
lattice dispersion (model lattice): twist 0.8276 deg
binding stiffness 562 eV/nm^4; bending rigidity 10 eV
height relaxation energy aligned: -0.2762 meV
its change on twisting: 0.00048 meV
expansion difference 3e-06 1/K, 300 K to 1000 K: misfit 3.064 %, twist 0.8886 deg
thermal rms displacement per axis, 60 x 60 cells: 11.77 pm
estimated thermal factor, layer vibrations only, on V: 0.9660; on energies: 0.9332
tests ok
```
